**Path-length sensitivities to nuclear and electronic stopping**

For path length R = ∫dE/(a·Sn + b·Se), the program tests that ∂lnR/∂ln a and ∂lnR/∂ln b equal minus the path-averaged nuclear and electronic shares of stopping, and that they sum to −1. Here E is the ion energy, Sn and Se are the nuclear and electronic stopping powers, and a and b are energy-independent scale factors. The program asserts agreement between these averages and finite differences of trajectories integrated along the ion path to a fixed 10 eV cutoff. It also asserts the curvature formula, a closed-form case, and the changed sum when a third loss is not rescaled. For 100 keV phosphorus in silicon, with ZBL nuclear and Lindhard–Scharff electronic stopping, the path is 179.8 nm and the sensitivities are −0.697 (nuclear) and −0.303 (electronic). A transport equation with a model collision law gives a mean projected range of 141.6 nm, whose sensitivities, −0.709 and −0.291, also sum to −1. These are model results for a random solid and do not describe channelled ions.

## Numerical verification

```python
"""Sensitivity of ion path length to the two stopping powers.

Result under test: with R = integral_0^E0 dE/(a*Sn + b*Se),
  dlnR/dln(a) = -<fn>,  dlnR/dln(b) = -<fe>,  and their sum is -1.
Sn, Se : nuclear and electronic stopping (eV/nm), E : ion energy (eV)
a, b   : energy-independent scale factors, equal to 1 at the reference
fn, fe : shares of the local stopping; <> is an average over path length
Example: phosphorus in silicon, ZBL nuclear and Lindhard-Scharff electronic.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline

# Inputs: atomic numbers, mean atomic masses (u), silicon lattice constant (nm)
Z1, M1, Z2, M2 = 15, 30.974, 14, 28.086
lattice = 0.5431
density = 8 / lattice**3
E_REF = 100e3
E_CUT = 10.0

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9      # nm
v_bohr = const.alpha * const.c
screening = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)
mass_ratio = M2 / M1
gamma = 4 * M1 * M2 / (M1 + M2)**2


def reduced_energy(E):
    return screening * M2 * E / (Z1 * Z2 * coulomb * (M1 + M2))


def nuclear(E):
    eps = reduced_energy(E)
    shape = np.log1p(1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
    return (density * 4 * np.pi * screening * Z1 * Z2 * coulomb
            * M1 / (M1 + M2) * shape)


def speed_ratio(E):
    return np.sqrt(2 * E * const.e / (M1 * const.atomic_mass)) / v_bohr


def electronic(E):
    charge = Z1**(7 / 6) * Z2 / (Z1**(2 / 3) + Z2**(2 / 3))**1.5
    return density * 8 * np.pi * coulomb * bohr * charge * speed_ratio(E)


def unit_nodes(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def path_data(E0, first, second, low=0.0, n=400):
    """Path, path mean of the first share, of its square, and energy share."""
    t, w = unit_nodes(n)
    t0 = (low / E0)**0.125
    t = t0 + (1 - t0) * t
    E = E0 * t**8                     # removes the weak singularity at E = 0
    dE = 8 * E0 * t**7 * (1 - t0) * w
    total = first(E) + second(E)
    share = first(E) / total
    R = np.sum(dE / total)
    return (R, np.sum(share * dE / total) / R,
            np.sum(share**2 * dE / total) / R, np.sum(share * dE) / (E0 - low))


def scaled_path(E0, a, b, sn=nuclear, se=electronic):
    return path_data(E0, lambda E: a * sn(E), lambda E: b * se(E))[0]


def log_slopes(fun, h=0.003):
    up, down = np.exp(h), np.exp(-h)
    return (np.log(fun(up, 1) / fun(down, 1)) / (2 * h),
            np.log(fun(1, up) / fun(1, down)) / (2 * h))


def trajectory_length(a, b):
    """Follow sqrt(E) along the path until the ion has the energy E_CUT."""
    def slope(x, y):
        root = max(y[0], 1.0)         # guards trial steps past the stop event
        E = root**2
        return [-(a * nuclear(E) + b * electronic(E)) / (2 * root)]

    def stopped(x, y):
        return y[0] - np.sqrt(E_CUT)
    stopped.terminal = True
    run = solve_ivp(slope, (0, 2000), [np.sqrt(E_REF)], method="DOP853",
                    events=stopped, rtol=1e-11, atol=1e-10)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


def transport(sn, se, projected, n=160):
    """Mean range and its spread for discrete collisions, law T**(-3/2).

    The law is normalized to sn; T = gamma*E*s**2 with 0 < s < 1.
    The spread has a meaning here only for path length (projected=False).
    """
    x = np.linspace(np.log(E_CUT), np.log(E_REF), n)
    E = np.exp(x)
    basis = CubicSpline(x, np.eye(n))
    s, w = unit_nodes(48)
    left = 1 - gamma * s**2
    cosine = np.ones_like(s)
    if projected:
        cosine = (1 - (1 + mass_ratio) * gamma * s**2 / 2) / np.sqrt(left)
    after = basis(np.maximum(x[:, None] + np.log(left)[None, :], x[0]))
    jump = (np.sum(w / s**2) * np.eye(n)
            - np.einsum("k,ikj->ij", w * cosine / s**2, after))
    matrix = ((se(E) / E)[:, None] * basis(x, 1)
              + (sn(E) / (gamma * E))[:, None] * jump)
    matrix[0] = 0
    matrix[0, 0] = 1                  # an ion at the cutoff has stopped
    source = np.ones(n)
    source[0] = 0
    mean = np.linalg.solve(matrix, source)
    if projected:
        return mean[-1], None
    second = np.linalg.solve(matrix, 2 * mean)
    return mean[-1], np.sqrt(second[-1] - mean[-1]**2)


# Main result: trajectories along the path against path averages
R, fn, fn2, energy_share = path_data(E_REF, nuclear, electronic)
R_coarse = path_data(E_REF, nuclear, electronic, n=200)[0]
assert abs(R_coarse / R - 1) < 1e-6
R_cut, fn_cut, _, _ = path_data(E_REF, nuclear, electronic, low=E_CUT)
R_traj = trajectory_length(1, 1)
slope_n, slope_e = log_slopes(trajectory_length)
assert abs(R_traj / R_cut - 1) < 1e-6
assert abs(slope_n + fn_cut) < 1e-5
assert abs(slope_e + 1 - fn_cut) < 1e-5
assert abs(slope_n + slope_e + 1) < 1e-5

# Curvature and a finite change
curv = 2 * (fn2 - fn**2) - fn * (1 - fn)
h = 0.02
u, d = np.exp(h), np.exp(-h)


def lnR(a, b):
    return np.log(scaled_path(E_REF, a, b))


curv_n = (lnR(u, 1) + lnR(d, 1) - 2 * lnR(1, 1)) / h**2
curv_e = (lnR(1, u) + lnR(1, d) - 2 * lnR(1, 1)) / h**2
curv_mix = (lnR(u, u) + lnR(d, d) - lnR(u, d) - lnR(d, u)) / (4 * h**2)
assert abs(curv_n - curv) < 2e-4 and abs(curv_e - curv) < 2e-4
assert abs(curv_mix + curv) < 2e-4
rise = 1.2
change = scaled_path(E_REF, 1, rise) / R - 1
change1 = rise**(-(1 - fn)) - 1
change2 = np.exp(-(1 - fn) * np.log(rise) + curv * np.log(rise)**2 / 2) - 1
assert abs(change2 - change) < abs(change1 - change)

# Solvable case: constant nuclear stopping and electronic stopping k*sqrt(E)
z_values = (0.1, 1.0, 10.0)
solvable = []
for z in z_values:
    def flat(E):
        return 1.0 + 0 * E

    def root_law(E, z=z):
        return z * np.sqrt(E)
    bracket = z - np.log1p(z)
    formula = -2 + z**2 / ((1 + z) * bracket)
    sn_num, se_num = log_slopes(
        lambda a, b: scaled_path(1.0, a, b, flat, root_law))
    assert abs(scaled_path(1.0, 1, 1, flat, root_law)
               - 2 * bracket / z**2) < 1e-8
    assert abs(se_num - formula) < 1e-5
    assert abs(sn_num + 1 + formula) < 1e-5
    solvable.append(formula)

# A third loss that is not rescaled must spoil the sum by its path share
drag = 50.0
third = path_data(E_REF, lambda E: drag + 0 * E,
                  lambda E: nuclear(E) + electronic(E))[1]
sum_drag = sum(log_slopes(lambda a, b: path_data(
    E_REF, lambda E: a * nuclear(E),
    lambda E: b * electronic(E) + drag)[0]))
assert abs(sum_drag - (-1 + third)) < 1e-5

# Transport solver against constant nuclear stopping without electronic loss.
# The 10 eV cutoff and the grid leave small errors; up to 0.5 % is allowed.
S0 = 400.0
flat_path, _ = transport(lambda E: S0 + 0 * E, lambda E: 0 * E, False)
flat_proj, _ = transport(lambda E: S0 + 0 * E, lambda E: 0 * E, True)
loss = quad(lambda s: (1 - (1 - (1 + mass_ratio) * gamma * s**2 / 2)
                       * np.sqrt(1 - gamma * s**2)) / (gamma * s**2),
            1e-4, 1)[0]
assert abs(flat_path * S0 / E_REF - 1) < 5e-3
assert abs(flat_proj * S0 * loss / E_REF - 1) < 5e-3

# Discrete losses and deflection for the example
L, spread = transport(nuclear, electronic, False)
P, _ = transport(nuclear, electronic, True)
L_fine, spread_fine = transport(nuclear, electronic, False, n=320)
P_fine, _ = transport(nuclear, electronic, True, n=320)
shifts = [abs(L / L_fine - 1), abs(P / P_fine - 1),
          abs(spread / spread_fine - 1)]
assert max(shifts) < 5e-3
proj_n, proj_e = log_slopes(lambda a, b: transport(
    lambda E: a * nuclear(E), lambda E: b * electronic(E), True)[0])
assert abs(proj_n + proj_e + 1) < 1e-4
R_electronic = path_data(E_REF, electronic, lambda E: 0 * E)[0]
assert abs(R_electronic * electronic(E_REF) / (2 * E_REF) - 1) < 1e-8

print("Phosphorus in silicon: Z1, M1 (u), Z2, M2 (u):", Z1, M1, Z2, M2)
print(f"Lattice constant {lattice:.4f} nm; density {density:.3f} atoms/nm^3")
print(f"Initial energy {E_REF/1e3:.0f} keV; fixed cutoff {E_CUT:.0f} eV")
print(f"Screening length {screening:.5f} nm; gamma {gamma:.4f}")
print(f"Reduced energy {reduced_energy(E_REF):.4f} (dimensionless)")
print(f"Ion speed / Bohr speed {speed_ratio(E_REF):.4f}")
print(f"Speed / (Bohr speed*Z1^(2/3)) {speed_ratio(E_REF)/Z1**(2/3):.4f}")
print(f"Nuclear stopping at E0 {nuclear(E_REF):.2f} eV/nm")
print(f"Electronic stopping at E0 {electronic(E_REF):.2f} eV/nm")
print(f"Path length R {R:.3f} nm")
print(f"Quadrature shift, 200 to 400 nodes {abs(R_coarse/R-1):.1e} (relative)")
print(f"s_n {-fn:.5f}; s_e {-(1-fn):.5f} (path averages, no cutoff)")
print(f"Path to cutoff: trajectory {R_traj:.4f}, quadrature {R_cut:.4f} nm")
print(f"Cutoff path averages: s_n {-fn_cut:.6f}, s_e {fn_cut-1:.6f}")
print(f"Trajectory slopes: s_n {slope_n:.6f}, s_e {slope_e:.6f}")
print(f"Sum of trajectory slopes {slope_n+slope_e:.7f}")
print(f"Nuclear share of energy loss {energy_share:.5f} (energy average)")
print(f"Variance of nuclear share over path {fn2-fn**2:.5f}")
print(f"Curvature C: formula {curv:.5f}, differences {curv_n:.5f}")
print(f"Mixed second derivative {curv_mix:.5f}")
print(f"Electronic stopping x {rise:.1f}: path change {100*change:.3f} %")
print(f"  first order in logs {100*change1:.3f} %, second {100*change2:.3f} %")
print("E (keV), R (nm), s_n, s_e, nuclear energy share:")
for energy in (10e3, 30e3, 100e3, 300e3, 1000e3):
    r, f, _, q = path_data(energy, nuclear, electronic)
    gn, ge = log_slopes(lambda a, b: scaled_path(energy, a, b))
    assert abs(gn + f) < 1e-5 and abs(ge + 1 - f) < 1e-5
    print(f"  {energy/1e3:6.0f} {r:10.2f} {-f:9.4f} {f-1:9.4f} {q:9.4f}")
print("Solvable case: z, s_n, s_e:")
for z, value in zip(z_values, solvable):
    print(f"  {z:5.1f} {-1-value:9.5f} {value:9.5f}")
print(f"Unscaled drag {drag:.0f} eV/nm: path share {third:.5f}")
print(f"  sum of the two sensitivities becomes {sum_drag:.5f}")
print(f"Mean path, discrete collisions {L_fine:.2f} nm")
print(f"  change from continuous slowing {100*(L_fine/R_cut-1):.2f} %")
print(f"Path straggling (standard deviation) {spread_fine:.2f} nm")
print(f"Mean projected range {P_fine:.2f} nm")
print(f"Projected range / mean path {P_fine/L_fine:.4f}")
print(f"Projected range: s_n {proj_n:.5f}, s_e {proj_e:.5f}")
print(f"  sum {proj_n+proj_e:.6f}")
print("Grid shifts 160 to 320 (path, projected, straggling), %:",
      " ".join(f"{100*value:.4f}" for value in shifts))
print(f"Path with electronic stopping alone {R_electronic:.1f} nm")
print(f"Path below cutoff {R-R_cut:.3f} nm, {100*(1-R_cut/R):.3f} % of R")
print("all good")
```

It prints:

```
Phosphorus in silicon: Z1, M1 (u), Z2, M2 (u): 15 30.974 14 28.086
Lattice constant 0.5431 nm; density 49.940 atoms/nm^3
Initial energy 100 keV; fixed cutoff 10 eV
Screening length 0.01267 nm; gamma 0.9976
Reduced energy 1.9919 (dimensionless)
Ion speed / Bohr speed 0.3608
Speed / (Bohr speed*Z1^(2/3)) 0.0593
Nuclear stopping at E0 326.78 eV/nm
Electronic stopping at E0 277.53 eV/nm
Path length R 179.825 nm
Quadrature shift, 200 to 400 nodes 5.5e-14 (relative)
s_n -0.69699; s_e -0.30301 (path averages, no cutoff)
Path to cutoff: trajectory 178.9207, quadrature 178.9207 nm
Cutoff path averages: s_n -0.696234, s_e -0.303766
Trajectory slopes: s_n -0.696234, s_e -0.303766
Sum of trajectory slopes -1.0000000
Nuclear share of energy loss 0.68415 (energy average)
Variance of nuclear share over path 0.01154
Curvature C: formula -0.18812, differences -0.18812
Mixed second derivative 0.18811
Electronic stopping x 1.2: path change -5.675 %
  first order in logs -5.375 %, second -5.670 %
E (keV), R (nm), s_n, s_e, nuclear energy share:
      10      26.69   -0.8759   -0.1241    0.8687
      30      62.31   -0.8228   -0.1772    0.8111
     100     179.83   -0.6970   -0.3030    0.6841
     300     492.98   -0.5069   -0.4931    0.4916
    1000    1343.37   -0.2944   -0.7056    0.2635
Solvable case: z, s_n, s_e:
    0.1  -0.93843  -0.06157
    1.0  -0.62945  -0.37055
   10.0  -0.19584  -0.80416
Unscaled drag 50 eV/nm: path share 0.08576
  sum of the two sensitivities becomes -0.91424
Mean path, discrete collisions 176.14 nm
  change from continuous slowing -1.55 %
Path straggling (standard deviation) 57.66 nm
Mean projected range 141.58 nm
Projected range / mean path 0.8038
Projected range: s_n -0.70946, s_e -0.29054
  sum -1.000000
Grid shifts 160 to 320 (path, projected, straggling), %: 0.0006 0.0000 0.0010
Path with electronic stopping alone 720.6 nm
Path below cutoff 0.904 nm, 0.503 % of R
all good
```
